# Self-Energy of a Point Charge Inside a Dielectric Sphere: test program

```python
"""Self-energy of a point charge q inside a dielectric sphere.

Result under test, relative to unbounded inner medium:
  Sigma(s) = q^2/(8 pi eps0 R) sum_l g_l (s/R)^(2l),
  g_l = (ein-eout)(l+1)/(ein*(ein*l+eout*(l+1))).
R: sphere radius; s: distance of charge from centre; x=s/R;
ein, eout: relative permittivities inside and outside.
Reduced tests use R=1 and q^2/(4 pi eps0)=1.
The example is an electron in a Si nanocrystal in SiO2 (nm, eV).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import ellipkm1, hyp2f1


def unit_nodes(n):
    x, w = np.polynomial.legendre.leggauss(n)
    return (x + 1) / 2, w / 2


def coefficients(ein, eout, count):
    l = np.arange(count)
    return (ein-eout)*(l+1)/(ein*(ein*l+eout*(l+1)))


def sigma_series(x, ein, eout, count=300):
    return 0.5*np.sum(coefficients(ein, eout, count)*x**(2*np.arange(count)))


def sigma_closed(x, ein, eout):
    a = eout/(ein+eout)
    bracket = 1/(1-x*x) + (1-a)/a*hyp2f1(1, a, 1+a, x*x)
    return (ein-eout)/(2*ein*(ein+eout))*bracket


def boundary_solution(s, z, ein, eout, n=400):
    """Induced potential at axial point z and induced field at the charge.

    Solve for interface charge using ring integrals. The singular part is
    removed with the known potential of a uniformly charged shell.
    """
    u, w = np.polynomial.legendre.leggauss(n)
    theta = np.arccos(u)
    difference = np.sin((theta[:, None]-theta[None, :])/2)
    total = np.sin((theta[:, None]+theta[None, :])/2)
    p = (difference/total)**2
    np.fill_diagonal(p, 1.0)
    kernel = 4*ellipkm1(p)/(2*total)*w[None, :]
    np.fill_diagonal(kernel, 0.0)
    contrast = (ein-eout)/(ein+eout)
    matrix = -0.5*kernel
    matrix += np.diag(2*np.pi/contrast-2*np.pi+0.5*kernel.sum(axis=1))
    normal_field = (1-s*u)/(ein*(1+s*s-2*s*u)**1.5)
    density = np.linalg.solve(matrix, normal_field)
    potential = 2*np.pi*np.sum(w*density/np.sqrt(1+z*z-2*z*u))
    field = 2*np.pi*np.sum(w*density*(s-u)/(1+s*s-2*s*u)**1.5)
    return potential, field


def multipole_field(rho, z, amplitudes, inside):
    """Electric field of an axial multipole potential."""
    r = np.hypot(rho, z)
    c, sine = z/r, rho/r
    p_old, p_now = np.zeros_like(r), np.ones_like(r)
    d_old, d_now = np.zeros_like(r), np.zeros_like(r)
    radial, polar = np.zeros_like(r), np.zeros_like(r)
    for l, amplitude in enumerate(amplitudes):
        power = l if inside else -l-1
        scale = amplitude*r**(power-1.0)
        radial -= power*scale*p_now
        polar += sine*scale*d_now
        p_next = ((2*l+1)*c*p_now-l*p_old)/(l+1)
        d_next = d_old+(2*l+1)*p_now
        p_old, p_now = p_now, p_next
        d_old, d_now = d_now, d_next
    return radial*sine+polar*c, radial*c-polar*sine


def field_energy_difference(s, ein, eout):
    """Integrate field energy minus that of the unbounded inner medium."""
    inner, outer = [], []
    for l in range(60):
        matrix = np.array([[1.0, -1.0], [ein*l, eout*(l+1)]])
        right = np.array([-s**l/ein, (l+1)*s**l])
        a_l, b_l = np.linalg.solve(matrix, right)
        inner.append(a_l)
        outer.append(b_l)
    mu, wmu = np.polynomial.legendre.leggauss(80)
    v, wv = unit_nodes(80)
    mu = mu[:, None]
    sine = np.sqrt(1-mu*mu)
    edge = -s*mu+np.sqrt(1-s*s*(1-mu*mu))
    t = edge*v
    er, ez = multipole_field(t*sine, s+t*mu, inner, True)
    density = 2*(er*sine+ez*mu)+ein*t*t*(er*er+ez*ez)
    energy = np.sum(wmu[:, None]*edge*wv*density)/4
    t = edge/v
    er, ez = multipole_field(t*sine, s+t*mu, outer, False)
    density = t*t*eout*(er*er+ez*ez)-1/(ein*t*t)
    return energy+np.sum(wmu[:, None]*edge/v**2*wv*density)/4


# Boundary integral against the series, for both signs of contrast.
worst_boundary = 0.0
for ein, eout in [(11.7, 3.9), (2.0, 8.0), (6.0, 1.0)]:
    s, z, h = 0.6, -0.35, 1e-4
    phi, force = boundary_solution(s, s, ein, eout)
    phi_other, _ = boundary_solution(s, z, ein, eout)
    ref_energy = sigma_series(s, ein, eout)
    ref_force = -(sigma_series(s+h, ein, eout)
                  - sigma_series(s-h, ein, eout))/(2*h)
    ref_other = np.sum(coefficients(ein, eout, 100)*(s*z)**np.arange(100))
    errors = [abs(phi/2/ref_energy-1), abs(force/ref_force-1),
              abs(phi_other/ref_other-1)]
    worst_boundary = max(worst_boundary, *errors)
assert worst_boundary < 1e-3  # logarithmic kernel limits quadrature

worst_energy = 0.0
for ein, eout in [(11.7, 3.9), (2.0, 8.0)]:
    ratio = field_energy_difference(0.5, ein, eout)/sigma_series(0.5, ein, eout)
    worst_energy = max(worst_energy, abs(ratio-1))
assert worst_energy < 1e-5

for x in [0.2, 0.8, 0.99]:
    assert np.isclose(sigma_closed(x, 11.7, 3.9),
                      sigma_series(x, 11.7, 3.9, 3000), rtol=1e-9)
depth = 1e-5
plane = (11.7-3.9)/(4*11.7*(11.7+3.9)*depth)
assert abs(sigma_closed(1-depth, 11.7, 3.9)/plane-1) < 1e-3
s = 0.7
kelvin = 0.5*(-1/s)/(11.7*(1/s-s))
assert np.isclose(sigma_closed(s, 11.7, 1e12), kelvin, rtol=1e-8)
assert np.isclose(sigma_closed(1-depth, 11.7, 1e12),
                  -1/(4*11.7*depth), rtol=1e-4)
x, cut = 0.9, 12
tail = sigma_closed(x, 11.7, 3.9)-sigma_series(x, 11.7, 3.9, cut)
geometric = x**(2*cut)/(2*(1-x*x))
lower = (11.7-3.9)/(11.7*(11.7+3.9))*geometric
upper = coefficients(11.7, 3.9, cut+1)[-1]*geometric
assert lower < tail < upper

# Example inputs: rough typical values for Si nanocrystals in SiO2.
R, EIN, EOUT = 3.0, 11.7, 3.9
EOPT, ESMALL = 2.1, 10.0
MT, ML, MOX = 0.19, 0.92, 0.50
BARRIER, TUNNEL, CONTROL, SPACING = 3.1, 4.0, 10.0, 10.0
TEMPERATURE, BREAKDOWN, PHONON = 358.0, 10.0, 0.15
MC = 3/(2/MT+1/ML)
COULOMB = const.e/(4*np.pi*const.epsilon_0)*1e9
KINETIC = const.hbar**2/(2*const.m_e*const.e)*1e18
HARTREE = const.physical_constants["Hartree energy in eV"][0]
SCALE = COULOMB/R

xg, wg = unit_nodes(600)
pg = 2*np.sin(np.pi*xg)**2


def hard_average(ein, eout):
    return SCALE*np.sum(wg*pg*sigma_closed(xg, ein, eout))


mean = hard_average(EIN, EOUT)
moments = np.array([np.sum(wg*pg*xg**(2*l)) for l in range(400)])
termwise = SCALE*0.5*np.sum(coefficients(EIN, EOUT, 400)*moments)
assert np.isclose(mean, termwise, rtol=1e-4)
assert abs(moments[-1]*2*399**3/np.pi**2-1) < 0.02

# Direct repulsion of two electrons in the same spherical orbital.
enclosed = xg-np.sin(2*np.pi*xg)/(2*np.pi)
direct_number = 2*np.sum(wg*pg*enclosed/xg)
weights = wg*pg
double_sum = weights@(1/np.maximum(xg[:, None], xg[None, :]))@weights
assert np.isclose(direct_number, double_sum, rtol=1e-4)
direct = COULOMB*direct_number/(EIN*R)


def confined_state(mt, ml, odd=0, include_sigma=False, order=5):
    """Ritz ground state of given z parity; energy and mean Sigma in eV."""
    r, wr = unit_nodes(70)
    u, wu = np.polynomial.legendre.leggauss(30)
    rr, uu = np.meshgrid(r, u, indexing="ij")
    weight = (wr[:, None]*wu[None, :]*rr**2).ravel()
    rho, z = (rr*np.sqrt(1-uu**2)).ravel(), (rr*uu).ravel()
    wall = 1-rho**2-z**2
    f, frho, fz = [], [], []
    for i in range(order+1):
        for j in range(order+1-i):
            a, b = 2*i, 2*j+odd
            g = rho**a*z**b
            f.append(wall*g)
            frho.append(-2*rho*g+wall*a*g/rho)
            fz.append(-2*z*g+wall*b*g/z)
    f, frho, fz = np.array(f), np.array(frho), np.array(fz)
    overlap = (f*weight)@f.T
    kinetic = KINETIC/R**2*((frho*weight)@frho.T/mt+(fz*weight)@fz.T/ml)
    sigma = SCALE*sigma_closed(rr.ravel(), EIN, EOUT)
    polarization = (f*weight*sigma)@f.T
    h = kinetic+polarization if include_sigma else kinetic
    values, vectors = eigh(h, overlap)
    c = vectors[:, 0]
    return values[0], c@polarization@c


e_iso, mean_ritz = confined_state(MC, MC)
e_hard = KINETIC*np.pi**2/(MC*R*R)
assert np.isclose(e_iso, e_hard, rtol=1e-5)
assert np.isclose(mean_ritz, mean, rtol=1e-3)
p_root = brentq(lambda q: np.sin(q)-q*np.cos(q), 4.4, 4.6)
e_p_iso, _ = confined_state(MC, MC, odd=1)
assert np.isclose(e_p_iso, KINETIC*p_root**2/(MC*R*R), rtol=1e-4)
e_full, _ = confined_state(MC, MC, include_sigma=True)
relaxation = e_full-e_iso-mean_ritz
e_aniso, mean_aniso = confined_state(MT, ML)
e_odd, mean_odd = confined_state(MT, ML, odd=1)
for parity, energy in [(0, e_aniso), (1, e_odd)]:
    smaller_basis, _ = confined_state(MT, ML, odd=parity, order=4)
    assert np.isclose(smaller_basis, energy, rtol=3e-3)
gap = e_odd-e_aniso
thermal = const.k*TEMPERATURE/const.e
boltzmann = np.exp(-gap/thermal)


# Finite barrier with continuous wave function and mass-weighted slope.
def well_condition(energy):
    k = np.sqrt(MC*energy/KINETIC)
    kappa = np.sqrt(MOX*(BARRIER-energy)/KINETIC)
    return (k/np.tan(k*R)-1/R)/MC+(kappa+1/R)/MOX


e_finite = brentq(well_condition, 0.1*e_hard, 0.99999*e_hard)
k_in = np.sqrt(MC*e_finite/KINETIC)
kappa = np.sqrt(MOX*(BARRIER-e_finite)/KINETIC)
inside_norm = R/2-np.sin(2*k_in*R)/(4*k_in)
outside_norm = np.sin(k_in*R)**2/(2*kappa)
norm = inside_norm+outside_norm
outside_probability = outside_norm/norm


def inner_part(k, normalization, start, stop):
    def integrand(r):
        return np.sin(k*r)**2/normalization*SCALE*sigma_closed(r/R, EIN, EOUT)
    return quad(integrand, start, stop, epsabs=1e-11, limit=200)[0]


log_part = inner_part(k_in, norm, R-1e-3, R-1e-4)
log_law = (np.sin(k_in*R)**2/norm*COULOMB*(EIN-EOUT)
           / (4*EIN*(EIN+EOUT))*np.log(10))
assert abs(log_part/log_law-1) < 0.02
hard_cut = inner_part(np.pi/R, R/2, 0, R-0.3)
finite_cut_wide = inner_part(k_in, norm, 0, R-0.3)
finite_cut_thin = inner_part(k_in, norm, 0, R-0.1)

center = SCALE*sigma_closed(0.0, EIN, EOUT)
optical_center = SCALE*sigma_closed(0.0, EIN, EOPT)
optical_mean = hard_average(EIN, EOPT)
slow_lattice = center+optical_mean-optical_center
small_eps_mean = hard_average(ESMALL, EOUT)
substrate = -COULOMB/(4*EOUT*(R+TUNNEL))
gate = -COULOMB/(4*EOUT*(R+CONTROL))
neighbour = COULOMB/(EOUT*SPACING)
oxide_field = COULOMB/(EOUT*R*R)*10
transmission = np.exp(-2*kappa*TUNNEL)
speed = const.hbar*k_in*1e9/(MC*const.m_e)
attempt = speed/(2*R*1e-9)
escape_time = 1/(attempt*transmission)
terms = next(n for n in range(1, 500) if abs(
    sigma_series(0.9, EIN, EOUT, n)/sigma_closed(0.9, EIN, EOUT)-1) < 1e-3)

print(f"Largest boundary-integral relative error: {worst_boundary:.1e}")
print(f"Largest field-energy relative error: {worst_energy:.1e}")
print(f"Sphere radius: {R:.1f} nm")
print(f"Permittivities Si, oxide static, oxide optical: {EIN}, {EOUT}, {EOPT}")
print(f"e^2/(4 pi eps0): {COULOMB:.5f} eV nm")
print("g_0 to g_3:", np.round(coefficients(EIN, EOUT, 4), 5))
for x in [0.0, 0.5, 0.8, 0.9]:
    print(f"Sigma at s/R={x:.1f}: {SCALE*sigma_closed(x, EIN, EOUT):.5f} eV")
print(f"Terms for 0.1 percent at s/R=0.9: {terms}")
print(f"Hard-wall mean Sigma: {mean:.5f} eV = {mean/HARTREE:.6f} hartree")
print(f"Part of mean from l>=1: {mean-center:.5f} eV")
print(f"Two-electron direct integral: {direct_number:.4f} (e^2/4pi eps0 ein R)")
print(f"Second-electron direct repulsion: {direct:.5f} eV")
print(f"Second-electron induced repulsion: {2*center:.5f} eV")
print(f"Sum of both pair repulsions: {direct+2*center:.5f} eV")
print(f"Masses mt, ml, mean, oxide: {MT}, {ML}, {MC:.4f}, {MOX} m_e")
print(f"Hard-wall isotropic confinement energy: {e_hard:.4f} eV")
print(f"Energy change by wave-function response: {relaxation*1000:.4f} meV")
print(f"Anisotropic ground energy: {e_aniso:.4f} eV")
print(f"Anisotropic ground mean Sigma: {mean_aniso:.5f} eV")
print(f"Confinement gap to lowest z-odd state, without Sigma: {gap:.4f} eV")
print(f"Mean Sigma in z-odd state: {mean_odd:.5f} eV")
print(f"Temperature: {TEMPERATURE:.0f} K; kT: {thermal:.5f} eV")
print(f"Boltzmann ratio z-odd to ground, from confinement gap alone: {boltzmann:.4f}")
print(f"Oxide barrier: {BARRIER:.1f} eV")
print(f"Finite-barrier confinement energy: {e_finite:.4f} eV")
print(f"Probability in oxide: {outside_probability:.5f}")
print(f"Hard-wall inner Sigma part, cutoff 0.3 nm: {hard_cut:.5f} eV")
print(f"Finite-wall inner part, cutoff 0.3 nm: {finite_cut_wide:.5f} eV")
print(f"Finite-wall inner part, cutoff 0.1 nm: {finite_cut_thin:.5f} eV")
print(f"Mean Sigma for inner permittivity {ESMALL:.1f}: {small_eps_mean:.5f} eV")
print(f"Mean Sigma, all terms optical oxide: {optical_mean:.5f} eV")
print(f"Mean Sigma, slow oxide lattice: {slow_lattice:.5f} eV")
print(f"Rough oxide phonon energy: {PHONON:.2f} eV")
print(f"Tunnel and control oxide: {TUNNEL:.1f}, {CONTROL:.1f} nm")
print(f"Conducting-substrate image shift: {substrate:.5f} eV")
print(f"Control-gate image shift alone: {gate:.5f} eV")
print(f"Neighbour centre distance: {SPACING:.1f} nm")
print(f"Unscreened charged-neighbour shift: {neighbour:.5f} eV")
print(f"Oxide field at sphere, central charge: {oxide_field:.4f} MV/cm")
print(f"Rough oxide breakdown field: {BREAKDOWN:.1f} MV/cm")
print(f"Oxide decay constant: {kappa:.4f} 1/nm")
print(f"Zero-bias tunnelling exponential: {transmission:.2e}")
print(f"Attempt rate: {attempt:.2e} 1/s")
print(f"One-dimensional estimate of zero-bias escape time: {escape_time:.1e} s")
print("success")
```

Output:

```
Largest boundary-integral relative error: 7.5e-08
Largest field-energy relative error: 2.2e-16
Sphere radius: 3.0 nm
Permittivities Si, oxide static, oxide optical: 11.7, 3.9, 2.1
e^2/(4 pi eps0): 1.43996 eV nm
g_0 to g_3: [0.17094 0.06838 0.05698 0.0526 ]
Sigma at s/R=0.0: 0.04102 eV
Sigma at s/R=0.5: 0.04624 eV
Sigma at s/R=0.8: 0.06587 eV
Sigma at s/R=0.9: 0.09578 eV
Terms for 0.1 percent at s/R=0.9: 31
Hard-wall mean Sigma: 0.04913 eV = 0.001806 hartree
Part of mean from l>=1: 0.00811 eV
Two-electron direct integral: 1.7861 (e^2/4pi eps0 ein R)
Second-electron direct repulsion: 0.07327 eV
Second-electron induced repulsion: 0.08205 eV
Sum of both pair repulsions: 0.15532 eV
Masses mt, ml, mean, oxide: 0.19, 0.92, 0.2583, 0.5 m_e
Hard-wall isotropic confinement energy: 0.1617 eV
Energy change by wave-function response: -0.1317 meV
Anisotropic ground energy: 0.1585 eV
Anisotropic ground mean Sigma: 0.04856 eV
Confinement gap to lowest z-odd state, without Sigma: 0.0677 eV
Mean Sigma in z-odd state: 0.05164 eV
Temperature: 358 K; kT: 0.03085 eV
Boltzmann ratio z-odd to ground, from confinement gap alone: 0.1112
Oxide barrier: 3.1 eV
Finite-barrier confinement energy: 0.1323 eV
Probability in oxide: 0.00422
Hard-wall inner Sigma part, cutoff 0.3 nm: 0.04833 eV
Finite-wall inner part, cutoff 0.3 nm: 0.04879 eV
Finite-wall inner part, cutoff 0.1 nm: 0.05219 eV
Mean Sigma for inner permittivity 10.0: 0.04571 eV
Mean Sigma, all terms optical oxide: 0.10576 eV
Mean Sigma, slow oxide lattice: 0.05301 eV
Rough oxide phonon energy: 0.15 eV
Tunnel and control oxide: 4.0, 10.0 nm
Conducting-substrate image shift: -0.01319 eV
Control-gate image shift alone: -0.00710 eV
Neighbour centre distance: 10.0 nm
Unscreened charged-neighbour shift: 0.03692 eV
Oxide field at sphere, central charge: 0.4102 MV/cm
Rough oxide breakdown field: 10.0 MV/cm
Oxide decay constant: 6.2407 1/nm
Zero-bias tunnelling exponential: 2.08e-22
Attempt rate: 7.07e+13 1/s
One-dimensional estimate of zero-bias escape time: 6.8e+07 s
success
```
